# Perfect correlation with measured band gaps does not establish accuracy: test program

```python
"""
Result under test: a Pearson coefficient r = 1 between measured gaps x and
computed gaps y means only that y = a + b*x with b > 0. It does not imply y = x.
The mean squared error splits into three parts,
  mean((y-x)^2) = (ybar-xbar)^2 + (sy-sx)^2 + 2*sx*sy*(1-r),
and r = 1 removes only the last one. Halving every gap gives r = 1.
Symbols: xbar, ybar means; sx, sy standard deviations (divisor N);
n_i intrinsic carrier density; kT thermal energy. Gaps in eV, densities in cm^-3.
Method H halves every gap; method S errs by +0.3 and -0.3 eV in turn.
All material data are rough typical values, used as inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def pearson(x, y):
    dx, dy = x - x.mean(), y - y.mean()
    return np.mean(dx * dy) / np.sqrt(np.mean(dx**2) * np.mean(dy**2))


def mae(x, y):
    return np.mean(np.abs(y - x))


def rmse(x, y):
    return np.sqrt(np.mean((y - x)**2))


def misordered_pairs(x, y):
    n = len(x)
    return sum((x[i] - x[j]) * (y[i] - y[j]) < 0
               for i in range(n) for j in range(i))


def thermal_energy(temperature):
    return const.k * temperature / const.e


def band_density(mass, temperature):
    """Effective density of states of a parabolic band, cm^-3."""
    root = 2 * np.pi * mass * const.m_e * const.k * temperature / const.h**2
    return 2 * root**1.5 * 1e-6


def carriers(eta, mass, temperature):
    """Fermi-Dirac carrier density; eta = (Fermi level - edge)/kT, negated for holes."""
    integral = quad(lambda t: 2 * t**2 / (np.exp(t**2) + np.exp(eta)),
                    0, 10, epsabs=1e-13, epsrel=1e-12, limit=200)[0]
    return (band_density(mass, temperature) * 2 / np.sqrt(np.pi)
            * np.exp(eta) * integral)


def intrinsic_density(gap, temperature, m_e, m_h):
    """Solve n = p for the Fermi level, then return n."""
    kt = thermal_energy(temperature)

    def imbalance(level):
        return (np.log(carriers((level - gap) / kt, m_e, temperature))
                - np.log(carriers(-level / kt, m_h, temperature)))
    level = brentq(imbalance, 0, gap, xtol=1e-14)
    return carriers((level - gap) / kt, m_e, temperature)


# ---- general claims, tested on random data ----
rng = np.random.default_rng(7)
better, worse = 0, 0
for _ in range(300):
    x = rng.uniform(0.2, 6.0, 6)
    y = rng.normal(0, 2) + rng.normal(0, 1) * x + rng.normal(0, 1, 6)
    r, sx, sy = pearson(x, y), x.std(), y.std()
    # error split into offset, spread and departure from a rising line
    split = (y.mean() - x.mean())**2 + (sy - sx)**2 + 2 * sx * sy * (1 - r)
    assert np.isclose(rmse(x, y)**2, split, rtol=1e-9)
    # distance between standardized data, used for the converse
    distance = np.mean(((y - y.mean()) / sy - (x - x.mean()) / sx)**2)
    assert np.isclose(distance, 2 * (1 - r), rtol=1e-8, atol=1e-12)
    # error left after the best linear calibration, by least squares
    design = np.column_stack([np.ones(6), y])
    fitted = design @ np.linalg.lstsq(design, x, rcond=None)[0]
    assert np.isclose(rmse(x, fitted), sx * np.sqrt(1 - r**2), atol=1e-7)
    # every line gives +1 or -1 according to the sign of its slope
    slope = rng.choice([-1, 1]) * rng.uniform(0.1, 3)
    assert abs(pearson(x, rng.normal() + slope * x) - np.sign(slope)) < 1e-10
    # two materials alone always give +1 or -1
    assert abs(abs(pearson(x[:2], y[:2])) - 1) < 1e-8
    # halving against guessing the mean gap
    halving_loses = rmse(x, x / 2) > rmse(x, np.full(6, x.mean()))
    assert halving_loses == (x.mean() > np.sqrt(3) * sx)
    worse += halving_loses
    better += not halving_loses
assert better > 10 and worse > 10

# ---- seven materials, rough room-temperature gaps ----
names = ["Ge", "Si", "GaAs", "GaP", "4H-SiC", "GaN", "diamond"]
gaps = np.array([0.7, 1.1, 1.4, 2.3, 3.3, 3.4, 5.5])
halved = gaps / 2
scattered = gaps + 0.3 * np.array([1, -1, 1, -1, 1, -1, 1])
r_h, r_s = pearson(gaps, halved), pearson(gaps, scattered)
assert abs(r_h - 1) < 1e-12 and r_s < 0.999
assert mae(gaps, halved) > mae(gaps, scattered)
assert np.isclose(mae(gaps, halved), gaps.mean() / 2)
assert misordered_pairs(gaps, halved) == 0
assert misordered_pairs(gaps, scattered) > 0
offset_part = (halved.mean() - gaps.mean())**2
spread_part = (halved.std() - gaps.std())**2
assert np.isclose(offset_part + spread_part, rmse(gaps, halved)**2)
residual_s = rmse(gaps, np.polyval(np.polyfit(scattered, gaps, 1), scattered))
# a line through Si and GaN alone calibrates method H for the other five
line = np.polyfit(halved[[1, 5]], gaps[[1, 5]], 1)
calibrated_error = np.max(np.abs(np.polyval(line, halved) - gaps))
assert calibrated_error < 1e-10
six = gaps[:-1]
assert rmse(six, six / 2) > six.std()
assert rmse(gaps, halved) < gaps.std()

print("Rough gap, method H, method S (eV):")
for name, g, h, s in zip(names, gaps, halved, scattered):
    print(f"  {name:8s} {g:.1f}  {h:.2f}  {s:.1f}")
print(f"Mean gap: {gaps.mean():.3f} eV")
print(f"Standard deviation of gaps: {gaps.std():.3f} eV")
for tag, y, r in (("H", halved, r_h), ("S", scattered, r_s)):
    print(f"{tag}: r = {r:.4f}, fitted slope = {np.polyfit(gaps, y, 1)[0]:.3f}")
    print(f"{tag}: mean signed error = {np.mean(y - gaps):.3f} eV")
    print(f"{tag}: mean absolute error = {mae(gaps, y):.3f} eV")
    print(f"{tag}: rms error = {rmse(gaps, y):.3f} eV")
    print(f"{tag}: largest error = {np.max(np.abs(y - gaps)):.2f} eV")
    print(f"{tag}: misordered pairs = {misordered_pairs(gaps, y)} of 21")
print(f"H: offset part of squared error = {offset_part:.3f} eV^2")
print(f"H: spread part of squared error = {spread_part:.3f} eV^2")
print(f"S: rms error after linear calibration on the same seven gaps = {residual_s:.3f} eV")
print(f"No diamond: mean gap = {six.mean():.3f} eV")
print(f"No diamond: r of H = {pearson(six, six / 2):.4f}")
print(f"No diamond: rms error of H = {rmse(six, six / 2):.3f} eV")
print(f"No diamond: rms error of guessing the mean = {six.std():.3f} eV")

# ---- consequence for silicon ----
T, m_e, m_h, doping = 300.0, 1.1, 1.0, 1e15
kt, si = thermal_energy(T), gaps[1]
n_ref = intrinsic_density(si, T, m_e, m_h)
n_h = intrinsic_density(halved[1], T, m_e, m_h)
n_s = intrinsic_density(scattered[1], T, m_e, m_h)
assert np.isclose(n_h / n_ref, np.exp(si / (4 * kt)), rtol=1e-4)
assert np.isclose(n_s / n_ref, np.exp(0.3 / (2 * kt)), rtol=1e-4)
edge_density = np.sqrt(band_density(m_e, T) * band_density(m_h, T))
boltzmann_h = edge_density * np.exp(-halved[1] / (2 * kt))
assert np.isclose(n_h, boltzmann_h, rtol=1e-4)
print(f"Si inputs: T = {T:.0f} K, masses {m_e} and {m_h} m_e (rough)")
print(f"kT = {kt:.5f} eV; sqrt(Nc Nv) = {edge_density:.2e} cm^-3")
print(f"Si n_i, reference gap: {n_ref:.2e} cm^-3")
print(f"Si n_i, method H: {n_h:.2e} cm^-3, factor {n_h / n_ref:.2e}")
print(f"Si n_i, method S: {n_s:.2e} cm^-3, factor {n_s / n_ref:.0f}")
print(f"Light doping {doping:.0e} cm^-3; n_i(H)/doping = {n_h / doping:.2f}")

# ---- sizes of neglected effects ----
vibration = np.array([0.1, 0.1, 0.2, 0.2, 0.2, 0.2, 0.4])
static = gaps + vibration
assert mae(static, halved) > mae(static, scattered)
assert pearson(static, halved) > pearson(static, scattered)
print("Rough static-lattice shifts (eV):", *vibration)
print(f"Static reference, H: r = {pearson(static, halved):.4f}, "
      f"mean abs. error = {mae(static, halved):.3f} eV")
print(f"Static reference, S: r = {pearson(static, scattered):.4f}, "
      f"mean abs. error = {mae(static, scattered):.3f} eV")
rydberg = const.value("Rydberg constant times hc in eV")
mu, eps = 0.2, 6.0
print(f"Diamond exciton, mass {mu} m_e, permittivity {eps:.0f} (rough): "
      f"{rydberg * mu / eps**2:.3f} eV")
rounding = 0.05
n_round = intrinsic_density((si + rounding) / 2, T, m_e, m_h)
n_round_ref = intrinsic_density(si + rounding, T, m_e, m_h)
change = (n_round / n_round_ref) / (n_h / n_ref)
print(f"Si gap rounding {rounding} eV changes the H factor by x{change:.2f}")
print(f"Degeneracy lowers n_i(H) by a fraction {1 - n_h / boltzmann_h:.1e}")
n_light = intrinsic_density(halved[1], T, m_e / 2, m_h / 2)
assert n_light > 100 * n_ref
print(f"H factor if both masses also halve: {n_light / n_ref:.2e}")
hot, narrowing = 400.0, 0.03
for gap in (si, si - narrowing):
    factor = (intrinsic_density(gap / 2, hot, m_e, m_h)
              / intrinsic_density(gap, hot, m_e, m_h))
    assert np.isclose(factor, np.exp(gap / (4 * thermal_energy(hot))), rtol=1e-3)
    print(f"H factor at {hot:.0f} K, Si gap {gap:.2f} eV: {factor:.2e}")

print("all good")
```

Output:

```
Rough gap, method H, method S (eV):
  Ge       0.7  0.35  1.0
  Si       1.1  0.55  0.8
  GaAs     1.4  0.70  1.7
  GaP      2.3  1.15  2.0
  4H-SiC   3.3  1.65  3.6
  GaN      3.4  1.70  3.1
  diamond  5.5  2.75  5.8
Mean gap: 2.529 eV
Standard deviation of gaps: 1.554 eV
H: r = 1.0000, fitted slope = 0.500
H: mean signed error = -1.264 eV
H: mean absolute error = 1.264 eV
H: rms error = 1.484 eV
H: largest error = 2.75 eV
H: misordered pairs = 0 of 21
S: r = 0.9835, fitted slope = 1.028
S: mean signed error = 0.043 eV
S: mean absolute error = 0.300 eV
S: rms error = 0.300 eV
S: largest error = 0.30 eV
S: misordered pairs = 2 of 21
H: offset part of squared error = 1.598 eV^2
H: spread part of squared error = 0.603 eV^2
S: rms error after linear calibration on the same seven gaps = 0.281 eV
No diamond: mean gap = 2.033 eV
No diamond: r of H = 1.0000
No diamond: rms error of H = 1.144 eV
No diamond: rms error of guessing the mean = 1.048 eV
Si inputs: T = 300 K, masses 1.1 and 1.0 m_e (rough)
kT = 0.02585 eV; sqrt(Nc Nv) = 2.70e+19 cm^-3
Si n_i, reference gap: 1.55e+10 cm^-3
Si n_i, method H: 6.47e+14 cm^-3, factor 4.17e+04
Si n_i, method S: 5.14e+12 cm^-3, factor 331
Light doping 1e+15 cm^-3; n_i(H)/doping = 0.65
Rough static-lattice shifts (eV): 0.1 0.1 0.2 0.2 0.2 0.2 0.4
Static reference, H: r = 0.9997, mean abs. error = 1.464 eV
Static reference, S: r = 0.9851, mean abs. error = 0.271 eV
Diamond exciton, mass 0.2 m_e, permittivity 6 (rough): 0.076 eV
Si gap rounding 0.05 eV changes the H factor by x1.62
Degeneracy lowers n_i(H) by a fraction 8.5e-06
H factor if both masses also halve: 1.47e+04
H factor at 400 K, Si gap 1.10 eV: 2.92e+03
H factor at 400 K, Si gap 1.07 eV: 2.35e+03
all good
```
